# Emission Rates on the Dicke Ladder and Their Maximum: a program that tests the result

```python
"""Dicke ladder emission into one damped cavity mode.

Result under test: N equal two-level emitters in a state of collective spin J
and inversion M emit at the rate Gamma*(J+M)*(J-M+1), Gamma = 4 g^2/kappa.
For J = N/2 the largest rate is Gamma*N(N+2)/4 (N even) or Gamma*(N+1)^2/4
(N odd), which tends to Gamma*N^2/4 relative to its size for large N.

g: coupling of one emitter to the mode; kappa: photon-number decay rate;
n = J+M: number of excited emitters when J = N/2.
Energies and hbar*rates are in eV, lengths in angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm


def excitation_counts(N):
    return np.array([bin(i).count("1") for i in range(2**N)])


def symmetric_state(N, n):
    state = (excitation_counts(N) == n).astype(float)
    return state / np.linalg.norm(state)


def lower_all(state, N):
    """Apply the sum of the single-emitter lowering operators."""
    result = np.zeros_like(state)
    index = np.arange(2**N)
    for j in range(N):
        excited = index[(index >> j) & 1 == 1]
        result[excited ^ (1 << j)] += state[excited]
    return result


def emission_strength(state, N):
    return float(np.sum(lower_all(state, N)**2))


# --- every collective spin J of five emitters, by diagonalizing J^2 ---
N5 = 5
Jminus = lower_all(np.eye(2**N5), N5)
Jplus = Jminus.T
counts5 = excitation_counts(N5)
Jz = np.diag(counts5 - N5 / 2)
Jsquared = (Jplus @ Jminus + Jminus @ Jplus) / 2 + Jz @ Jz
spins_found = set()
for n in range(N5 + 1):
    sector = np.where(counts5 == n)[0]
    values, vectors = np.linalg.eigh(Jsquared[np.ix_(sector, sector)])
    for value, vector in zip(values, vectors.T):
        full = np.zeros(2**N5)
        full[sector] = vector
        J = (-1 + np.sqrt(1 + 4 * value)) / 2
        M = n - N5 / 2
        lowered = Jminus @ full
        assert abs(lowered @ lowered - (J + M) * (J - M + 1)) < 1e-9
        assert np.allclose(Jsquared @ lowered, value * lowered, atol=1e-9)
        spins_found.add(round(2 * J))
assert spins_found == {1, 3, 5}

# --- symmetric ladder and its maximum, from explicit many-emitter vectors ---
for size in range(2, 11):
    rates = np.array([emission_strength(symmetric_state(size, n), size)
                      for n in range(size + 1)])
    top = rates.max()
    where = list(np.where(np.abs(rates - top) < 1e-8)[0])
    if size % 2 == 0:
        assert abs(top - size * (size + 2) / 4) < 1e-8
        assert where == [size // 2, size // 2 + 1]
    else:
        assert abs(top - (size + 1)**2 / 4) < 1e-8
        assert where == [(size + 1) // 2]
N = 10
ladder = rates                      # explicit rates/Gamma for N = 10
n_values = np.arange(N + 1)
assert np.allclose(ladder, n_values * (N - n_values + 1), atol=1e-9)
for n in range(1, N + 1):
    expected = np.sqrt(n * (N - n + 1)) * symmetric_state(N, n - 1)
    assert np.allclose(lower_all(symmetric_state(N, n), N), expected)

# --- pair correlations, and half-inverted states without them ---
index = np.arange(2**N)
swap_from = index[(index & 3) == 2]   # emitter 1 excited, emitter 0 not
for n in range(N + 1):
    state = symmetric_state(N, n)
    pair = float(state[swap_from ^ 3] @ state[swap_from])
    assert abs(pair - n * (N - n) / (N * (N - 1))) < 1e-12
    assert abs(n + N * (N - 1) * pair - ladder[n]) < 1e-9
    if n == N // 2:
        pair_half = pair
        dipole_dicke = float(state @ lower_all(state, N))
configuration = np.zeros(2**N)
configuration[2**(N // 2) - 1] = 1.0
rate_configuration = emission_strength(configuration, N)
aligned = np.full(2**N, 2.0**(-N / 2))
rate_aligned = emission_strength(aligned, N)
dipole_aligned = float(aligned @ lower_all(aligned, N))
assert abs(rate_configuration - N / 2) < 1e-12
assert abs(rate_aligned - N * (N + 1) / 4) < 1e-9
assert abs(dipole_dicke) < 1e-12 and abs(dipole_aligned - N / 2) < 1e-9


# --- exchange: equal pairs keep the ladder, nearest neighbours do not ---
def exchange_leakage(size, n, pairs):
    """Norm of the part of H_exchange|state> that leaves the state."""
    state = symmetric_state(size, n)
    moved = np.zeros_like(state)
    labels = np.arange(2**size)
    for i, j in pairs:
        differ = labels[((labels >> i) & 1) != ((labels >> j) & 1)]
        moved[differ ^ ((1 << i) | (1 << j))] += state[differ]
    return np.linalg.norm(moved - (state @ moved) * state)


all_pairs = [(i, j) for i in range(4) for j in range(i)]
ring_pairs = [(0, 1), (1, 2), (2, 3), (3, 0)]
assert exchange_leakage(4, 2, all_pairs) < 1e-12
assert exchange_leakage(4, 2, ring_pairs) > 0.1

# --- model parameters and single-emitter quantities in atomic units ---
omega_eV, dipole_eA, edge_A = 2.0, 1.0, 5000.0
kappa_eV, spacing_A = 0.002, 500.0
hartree = const.value("Hartree energy in eV")
bohr = const.value("Bohr radius") * 1e10
omega, dipole = omega_eV / hartree, dipole_eA / bohr
volume, light_speed = (edge_A / bohr)**3, 1 / const.alpha
g_eV = dipole * np.sqrt(2 * np.pi * omega / volume) * hartree
free_eV = 4 * omega**3 * dipole**2 / (3 * light_speed**3) * hartree
exchange_eV = dipole**2 / (spacing_A / bohr)**3 * hartree
Gamma_eV = 4 * g_eV**2 / kappa_eV

# the same coupling and free-space decay from SI expressions
omega_SI = omega_eV * const.e / const.hbar
dipole_SI = dipole_eA * const.e * 1e-10
field_SI = np.sqrt(const.hbar * omega_SI
                   / (2 * const.epsilon_0 * (edge_A * 1e-10)**3))
free_SI = omega_SI**3 * dipole_SI**2 / (
    3 * np.pi * const.epsilon_0 * const.hbar * const.c**3)
assert abs(dipole_SI * field_SI / const.e / g_eV - 1) < 1e-6
assert abs(free_SI * const.hbar / const.e / free_eV - 1) < 1e-6


# --- decay of each rung from the damped emitter-cavity Hamiltonian ---
def slow_decay(n, g, kappa):
    """Slowest population decay with n excitations shared with the mode."""
    H = np.zeros((n + 1, n + 1), complex)
    for photons in range(n + 1):
        H[photons, photons] = -0.5j * kappa * photons
        if photons < n:
            element = g * np.sqrt((photons + 1) * ladder[n - photons])
            H[photons, photons + 1] = H[photons + 1, photons] = element
    return np.min(-2 * np.linalg.eigvals(H).imag)


deviations = []
for n in range(1, N + 1):
    exact = slow_decay(n, g_eV, kappa_eV)
    deviations.append(abs(exact / (Gamma_eV * n * (N - n + 1)) - 1))
    weak = slow_decay(n, 1e-3, 1.0)
    assert abs(weak / (4e-6 * n * (N - n + 1)) - 1) < 1e-4
# leading finite-cavity correction is at most about N*Gamma/kappa
assert max(deviations) < 1.5 * N * Gamma_eV / kappa_eV

# --- cascade down the ladder, time in units of 1/Gamma ---
generator = -np.diag(ladder) + np.diag(ladder[1:], 1)
times = np.linspace(0, 0.8, 161)
step = expm(generator * (times[1] - times[0]))
population = np.zeros(N + 1)
population[N] = 1.0
pulse, mean_excited = [], []
for _ in times:
    pulse.append(ladder @ population)
    mean_excited.append(n_values @ population)
    population = step @ population
pulse = np.array(pulse)
peak_at = int(np.argmax(pulse))
start = np.zeros(N)
start[-1] = 1.0
mean_time = float(np.sum(np.linalg.solve(-generator[1:, 1:], start)))
harmonic = sum(1 / k for k in range(1, N + 1))
assert abs(mean_time - 2 * harmonic / (N + 1)) < 1e-10
assert 0 < peak_at < len(times) - 1 and pulse[peak_at] < ladder.max()

# --- same pulse from the full master equation with cavity photons kept ---
photon_max = 4
lower_mode = np.diag(np.sqrt(np.arange(1, photon_max + 1)), 1)
lower_spin = np.diag(np.sqrt(ladder[1:]), 1)
a = np.kron(np.eye(N + 1), lower_mode)
S = np.kron(lower_spin, np.eye(photon_max + 1))
kappa_scaled = kappa_eV / Gamma_eV
H_scaled = g_eV / Gamma_eV * (a @ S.T + a.T @ S)
photon_number = a.T @ a
H_damped = H_scaled - 0.5j * kappa_scaled * photon_number
H_damped_dagger = H_damped.conj().T
dimension = len(a)


def master_equation(_, flat):
    rho = flat.reshape(dimension, dimension)
    change = -1j * (H_damped @ rho - rho @ H_damped_dagger)
    return (change + kappa_scaled * (a @ rho @ a.T)).ravel()


rho_start = np.zeros((dimension, dimension), complex)
rho_start[N * (photon_max + 1), N * (photon_max + 1)] = 1.0
solution = solve_ivp(master_equation, (0, times[-1]), rho_start.ravel(),
                     t_eval=times, rtol=1e-6, atol=1e-9)
assert solution.success
diagonals = solution.y[::dimension + 1].real
full_pulse = kappa_scaled * (np.diag(photon_number) @ diagonals)
# finite cavity memory allows corrections of order (peak rate)/kappa
assert abs(full_pulse.max() / pulse.max() - 1) < 0.05

# --- numbers for the worked example ---
peak_eV = ladder.max() * Gamma_eV
print(f"number of emitters N: {N}")
print(f"transition energy: {omega_eV:.1f} eV")
print(f"transition dipole: {dipole_eA:.1f} e angstrom")
print(f"edge of cubic mode volume: {edge_A:.0f} angstrom")
print(f"cavity decay hbar*kappa: {kappa_eV:.4f} eV")
print(f"neighbour spacing: {spacing_A:.0f} angstrom")
print(f"single-emitter coupling g: {g_eV:.4e} eV")
print(f"single-emitter cavity rate hbar*Gamma: {Gamma_eV:.4e} eV")
print(f"neglected free-space decay: {free_eV:.3e} eV")
print(f"  divided by hbar*Gamma: {free_eV / Gamma_eV:.4f}")
print(f"neglected near-field exchange, side-by-side dipoles: {exchange_eV:.3e} eV")
print(f"  divided by hbar*Gamma: {exchange_eV / Gamma_eV:.4f}")
print("ladder: n, M, rate/Gamma, hbar*rate in eV")
for n in range(N, 0, -1):
    print(f"  {n:2d} {n - N // 2:3d} {ladder[n]:6.1f} "
          f"{ladder[n] * Gamma_eV:.4e}")
print(f"peak ladder rate: {peak_eV:.4e} eV")
print(f"peak ladder rate, converted: {peak_eV * const.e / const.hbar:.4e} 1/s")
print(f"leading estimate N^2*Gamma/4: {N**2 * Gamma_eV / 4:.4e} eV")
print(f"peak rate / kappa: {peak_eV / kappa_eV:.4f}")
for size in (10, 100, 1000):
    n = np.arange(size + 1)
    ratio = np.max(n * (size - n + 1)) / (size**2 / 4)
    print(f"peak/(N^2 Gamma/4) for N = {size}: {ratio:.4f}")
print(f"pair correlation in Dicke state, n = 5: {pair_half:.4f}")
print(f"rate/Gamma, definite configuration, n = 5: {rate_configuration:.1f}")
print(f"rate/Gamma, aligned-dipole product state: {rate_aligned:.1f}")
print(f"largest rung deviation, damped Hamiltonian: {max(deviations):.4f}")
print(f"mean total emission time * Gamma, ideal ladder: {mean_time:.4f}")
print(f"averaged pulse peak/Gamma, ladder: {pulse.max():.3f}")
print(f"averaged pulse peak/Gamma, with photons: {full_pulse.max():.3f}")
print(f"grid time nearest ladder pulse peak * Gamma: {times[peak_at]:.3f}")
print(f"mean excited emitters at that grid time: {mean_excited[peak_at]:.2f}")
print("finished without a failed check")
```

It prints:

```
number of emitters N: 10
transition energy: 2.0 eV
transition dipole: 1.0 e angstrom
edge of cubic mode volume: 5000 angstrom
cavity decay hbar*kappa: 0.0020 eV
neighbour spacing: 500 angstrom
single-emitter coupling g: 3.8047e-05 eV
single-emitter cavity rate hbar*Gamma: 2.8952e-06 eV
neglected free-space decay: 1.999e-08 eV
  divided by hbar*Gamma: 0.0069
neglected near-field exchange, side-by-side dipoles: 1.152e-07 eV
  divided by hbar*Gamma: 0.0398
ladder: n, M, rate/Gamma, hbar*rate in eV
  10   5   10.0 2.8952e-05
   9   4   18.0 5.2114e-05
   8   3   24.0 6.9485e-05
   7   2   28.0 8.1066e-05
   6   1   30.0 8.6857e-05
   5   0   30.0 8.6857e-05
   4  -1   28.0 8.1066e-05
   3  -2   24.0 6.9485e-05
   2  -3   18.0 5.2114e-05
   1  -4   10.0 2.8952e-05
peak ladder rate: 8.6857e-05 eV
peak ladder rate, converted: 1.3196e+11 1/s
leading estimate N^2*Gamma/4: 7.2381e-05 eV
peak rate / kappa: 0.0434
peak/(N^2 Gamma/4) for N = 10: 1.2000
peak/(N^2 Gamma/4) for N = 100: 1.0200
peak/(N^2 Gamma/4) for N = 1000: 1.0020
pair correlation in Dicke state, n = 5: 0.2778
rate/Gamma, definite configuration, n = 5: 5.0
rate/Gamma, aligned-dipole product state: 27.5
largest rung deviation, damped Hamiltonian: 0.0149
mean total emission time * Gamma, ideal ladder: 0.5325
averaged pulse peak/Gamma, ladder: 22.758
averaged pulse peak/Gamma, with photons: 22.691
grid time nearest ladder pulse peak * Gamma: 0.215
mean excited emitters at that grid time: 6.13
finished without a failed check
```
